# Do the transmissions of successive incoherent channel segments multiply?: a program that tests the result

```python
# Result under test: two incoherent channel segments with transmissions T1, T2
# (reflections R = 1 - T) transmit T = T1*T2/(1 - R1*R2) together, so that
# (1-T)/T is additive and two halves give 1/3, not 1/4.
# mfp: mean distance between reversals of direction; a uniform segment of
# length L then has T = mfp/(mfp + L).  Rb: ballistic resistance times width.
# Energies in eV, lengths in nm unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit

rng = np.random.default_rng(7)


def combine(t1, t2):
    return t1 * t2 / (1 - (1 - t1) * (1 - t2))


# ---------- random walk: the definition of transmission ----------
def walk(len1, len2, count, reservoir=False):
    """Lengths in units of mfp. Returns the transmitted fraction and the
    fractions transmitted after one and after three junction crossings."""
    x = np.zeros(count)
    direction = np.ones(count)
    crossings = np.zeros(count, dtype=int)
    passed = []
    while x.size:
        new = x + direction * rng.exponential(size=x.size)
        crossed = (x - len1) * (new - len1) < 0
        crossings = crossings + crossed
        direction = -direction
        if reservoir:  # absorbed at the junction, re-emitted either way
            new = np.where(crossed, len1, new)
            fresh = rng.choice([-1.0, 1.0], size=x.size)
            direction = np.where(crossed, fresh, direction)
        out = new > len1 + len2
        passed.append(crossings[out])
        stay = (new >= 0) & ~out
        x, direction, crossings = new[stay], direction[stay], crossings[stay]
    passed = np.concatenate(passed)
    return (passed.size / count, np.sum(passed == 1) / count,
            np.sum(passed == 3) / count)


walkers = 400000
mc_tol = 0.004  # five standard errors of a fraction near one half
mc_single = walk(0.5, 0.5, walkers)[0]
mc_total, mc_once, mc_thrice = walk(1.0, 1.0, walkers)
assert abs(mc_single - 0.5) < mc_tol
assert abs(mc_total - combine(0.5, 0.5)) < mc_tol
assert abs(mc_once - 0.25) < mc_tol
assert abs(mc_thrice - 1 / 16) < mc_tol
mc_unequal = walk(0.25, 1.0, walkers)[0]
mc_reservoir = walk(0.25, 1.0, walkers, reservoir=True)[0]
reservoir_formula = 1 / (1 / 0.8 + 1 / 0.5)
assert abs(mc_unequal - combine(0.8, 0.5)) < mc_tol
assert abs(mc_reservoir - reservoir_formula) < mc_tol
partial_sums = np.cumsum([0.25 * 0.25**j for j in range(40)])
assert abs(partial_sums[-1] - combine(0.5, 0.5)) < 1e-12


# ---------- flux balance in a chain of segments ----------
def network(trans):
    n = len(trans)
    a = np.zeros((2 * n + 2, 2 * n + 2))
    b = np.zeros(2 * n + 2)
    back = n + 1  # forward fluxes come first, backward fluxes after them
    for i, t in enumerate(trans):
        a[i, i + 1], a[i, i], a[i, back + i + 1] = 1, -t, -(1 - t)
        a[n + i, back + i], a[n + i, i] = 1, -(1 - t)
        a[n + i, back + i + 1] = -t
    a[2 * n, 0], b[2 * n] = 1, 1
    a[2 * n + 1, back + n] = 1
    return np.linalg.solve(a, b)[n]


mixed = np.array([0.9, 0.35, 0.6, 0.72])
additive = 1 / (1 + np.sum((1 - mixed) / mixed))
assert abs(network(mixed) - additive) < 1e-12
chain = {n: network([0.5] * n) for n in (2, 3, 5, 10)}
for n, value in chain.items():
    assert abs(value - 1 / (n + 1)) < 1e-12


# ---------- coherent waves: point scatterers, each with T = 1/2 ----------
def coherent(*phases):
    """Transmission of len(phases)+1 scatterers; phases are k*distance."""
    shape = np.broadcast(*phases).shape
    scatter = np.array([[1 - 1j, -1j], [1j, 1 + 1j]])
    total = np.broadcast_to(scatter, shape + (2, 2))
    for phase in phases:
        prop = np.zeros(shape + (2, 2), dtype=complex)
        prop[..., 0, 0] = np.exp(1j * phase)
        prop[..., 1, 1] = np.exp(-1j * phase)
        total = scatter @ prop @ total
    return 1 / np.abs(total[..., 1, 1])**2


phase = np.linspace(0, np.pi, 200, endpoint=False)
coh2 = coherent(phase)
coh_mean = coh2.mean()
coh_geo = np.exp(np.log(coh2).mean())
coh3_mean = coherent(phase[:, None], phase[None, :]).mean()
assert abs(coh_mean - combine(0.5, 0.5)) < 1e-10
assert abs(coh_geo - 0.25) < 1e-10
assert abs(coh3_mean - 1 / np.sqrt(20)) < 1e-10
assert abs(coh2.min() - 1 / 9) < 1e-3 and abs(coh2.max() - 1) < 1e-3

# ---------- worked example: rough InGaAs quantum-well regime ----------
mass = 0.043
density_cm2 = 1e12
density = density_cm2 * 1e-14
temp = 300.0
mfp = 100.0
seg = 100.0
bias = 0.005
q = const.e
kb = const.k / q
hbar = const.hbar / q
kin = const.hbar**2 / (2 * mass * const.m_e) / q * 1e18  # eV nm^2
energy = np.linspace(0, 0.8, 60001)


def minus_df(mu, t):
    z = (mu - energy) / (kb * t)
    return expit(z) * expit(-z) / (kb * t)


def fermi_level(t, alpha=0.0):
    dos = (1 + 2 * alpha * energy) / (2 * np.pi * kin)

    def excess(mu):
        return trapezoid(dos * expit((mu - energy) / (kb * t)),
                         energy) - density
    return brentq(excess, -0.3, 0.4)


def mode_density(t, alpha=0.0):
    k = np.sqrt(energy * (1 + alpha * energy) / kin)
    return trapezoid(k / np.pi * minus_df(fermi_level(t, alpha), t), energy)


mu300 = fermi_level(temp)
modes = mode_density(temp)
g_ball = 2 * q**2 / const.h * modes  # siemens per nm of width
rb = 1 / g_ball / 1000  # ohm micrometre

# ballistic conductance again, as a sum over forward-moving k states
kgrid = np.linspace(0, 0.95, 20001)
ek = kin * kgrid**2
zk = (mu300 - ek) / (kb * temp)
dfk = expit(zk) * expit(-zk) / (kb * temp)
angles = (np.arange(400) + 0.5) * np.pi / 400 - np.pi / 2
cos_integral = np.sum(np.cos(angles)) * np.pi / 400
speed = 2 * kin * kgrid / hbar
g_sum = q * 2 / (2 * np.pi)**2 * cos_integral * trapezoid(
    kgrid * speed * dfk, kgrid)
assert abs(g_sum / g_ball - 1) < 1e-3

mobility = g_ball * mfp / (q * density_cm2)
t_seg = mfp / (mfp + seg)
t_two = combine(t_seg, t_seg)
assert abs(t_two - mfp / (mfp + 2 * seg)) < 1e-12
r_true = rb / t_two
r_product = rb / t_seg**2
current = bias / r_true * 1e6


# ---------- thermal average over the phase of a coherent pair ----------
# At 300 K this gives the incoherent value for two scatterers, but not in
# general for three or more: averaging over phases is not the same as losing
# coherence. At 4 K the phase is not averaged out even for two.
def thermal_range(t):
    weight = minus_df(fermi_level(t), t)
    k = np.sqrt(energy / kin)
    vals = [trapezoid(weight * coherent(k * d), energy)
            / trapezoid(weight, energy) for d in np.linspace(95, 105, 21)]
    return min(vals), max(vals)


warm = thermal_range(temp)
cold = thermal_range(4.0)
assert max(abs(v - combine(0.5, 0.5)) for v in warm) < 0.005
assert cold[1] - cold[0] > 0.4
v_mean = trapezoid(2 * np.sqrt(kin * energy) / hbar * minus_df(mu300, temp),
                   energy) / trapezoid(minus_df(mu300, temp), energy)
thermal_length = hbar * v_mean / (kb * temp)

# ---------- neglected: memory of angle (isotropic scattering in 2D) ----------
n_ang = 24
cosines = np.cos((np.arange(n_ang) + 0.5) * np.pi / (2 * n_ang))
signed = np.concatenate([cosines, -cosines])
generator = (np.full((2 * n_ang, 2 * n_ang), 1 / (2 * n_ang))
             - np.eye(2 * n_ang)) / signed[:, None]


def angular(length, extra=0):
    """Flux transmission and reflection; length in free paths, doubled
    'extra' more times at the end."""
    p = expm(generator * length / 1024)
    r = -np.linalg.solve(p[n_ang:, n_ang:], p[n_ang:, :n_ang])
    t = p[:n_ang, :n_ang] + p[:n_ang, n_ang:] @ r
    for _ in range(10 + extra):
        mid = np.linalg.solve(np.eye(n_ang) - r @ r, t)
        r, t = r + t @ r @ mid, t @ mid
    norm = cosines.sum()
    return cosines @ t.sum(axis=1) / norm, cosines @ r.sum(axis=1) / norm


half_len = brentq(lambda s: angular(s)[0] - 0.5, 0.5, 4.0)
t_angle, r_angle = angular(half_len, extra=1)
assert abs(t_angle + r_angle - 1) < 1e-8
assert abs(t_angle - 1 / 3) < 0.02
slope = (1 / angular(16.0)[0] - 1 / angular(8.0)[0]) / 8
assert abs(slope * np.pi / 2 - 1) < 0.005  # mfp = pi/2 free paths

# ---------- neglected: mfp growing as the square root of energy ----------
w = np.sqrt(energy) * minus_df(mu300, temp)
w = w / trapezoid(w, energy)


def mean_trans(scale, length):
    path = scale * np.sqrt(energy)
    return trapezoid(w * path / (path + length), energy)


scale = brentq(lambda s: mean_trans(s, seg) - 0.5, 10, 5000)
t_energy = mean_trans(scale, 2 * seg)
assert t_energy > 1 / 3

# ---------- neglected: band shape, second subband, finite bias ----------
# Rough sizes. The change of Rb counts energy from the subband edge, leaving
# out the confinement energy. The subbands are those of a parabolic band with
# the same mass in well and barrier. The bias moves the source and drain
# Fermi levels by half each, in opposite directions.
alpha = 1.2
rb_shift = modes / mode_density(temp, alpha) - 1
well, barrier = 10.0, 0.5
u0 = np.sqrt(barrier / kin) * well / 2
u1 = brentq(lambda u: u * np.sin(u) - np.sqrt(u0**2 - u**2) * np.cos(u),
            0.01, np.pi / 2)
u2 = brentq(lambda u: u * np.cos(u) + np.sqrt(u0**2 - u**2) * np.sin(u),
            np.pi / 2, np.pi)
split = kin * 4 / well**2 * (u2**2 - u1**2)
pop1 = np.log1p(np.exp(mu300 / (kb * temp)))
pop2 = np.log1p(np.exp((mu300 - split) / (kb * temp)))
second_share = pop2 / (pop1 + pop2)
window = (expit((mu300 + bias / 2 - energy) / (kb * temp))
          - expit((mu300 - bias / 2 - energy) / (kb * temp)))
nonlinear = trapezoid(np.sqrt(energy) * window, energy) / (
    bias * trapezoid(np.sqrt(energy) * minus_df(mu300, temp), energy)) - 1
assert abs(nonlinear) < 0.02
modes_um = modes * 1000


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Walk, one segment T", mc_single)
show("Walk, two halves T", mc_total)
show("Walk, crossed junction once", mc_once)
show("Walk, crossed junction 3 times", mc_thrice)
for j in range(4):
    show(f"Series, {j + 1} term(s)", partial_sums[j], fmt=".5f")
show("Formula, two halves", combine(0.5, 0.5))
for n, value in chain.items():
    print(f"{n} halves: network {value:.4f}, product {0.5**n:.5f}")
show("0.8 and 0.5: formula", combine(0.8, 0.5))
show("0.8 and 0.5: walk", mc_unequal)
show("0.8 and 0.5: product", 0.8 * 0.5)
show("0.8 and 0.5: reservoir formula", reservoir_formula)
show("0.8 and 0.5: reservoir walk", mc_reservoir)
show("Coherent pair, lowest T", coh2.min())
show("Coherent pair, highest T", coh2.max())
show("Coherent pair, arithmetic mean", coh_mean)
show("Coherent pair, geometric mean", coh_geo)
show("Coherent three, arithmetic mean", coh3_mean)
show("Mass", mass, "m0", ".3f")
show("Sheet density", density_cm2, "cm^-2", ".1e")
show("Temperature", temp, "K", ".0f")
show("Mean free path", mfp, "nm", ".0f")
show("Segment length", seg, "nm", ".0f")
show("Bias", bias * 1000, "mV", ".1f")
show("Fermi level above subband", mu300, "eV")
show("Modes per width", modes_um, "per um", ".1f")
show("Ballistic resistance Rb", rb, "ohm um", ".1f")
show("Long-channel mobility", mobility, "cm2/Vs", ".0f")
show("One segment: resistance", rb / t_seg, "ohm um", ".1f")
show("Two segments: resistance", r_true, "ohm um", ".1f")
show("Two segments: product rule", r_product, "ohm um", ".1f")
show("Current per width", current, "uA/um", ".2f")
show("Thermal length", thermal_length, "nm", ".1f")
print(f"Coherent pair at 300 K, T range: {warm[0]:.4f} to {warm[1]:.4f}")
print(f"Coherent pair at 4 K, T range: {cold[0]:.3f} to {cold[1]:.3f}")
show("Two halves with angle memory", t_angle)
show("Two halves, mfp ~ sqrt(energy)", t_energy)
show("Nonparabolicity used", alpha, "1/eV", ".1f")
show("Its change of Rb, no confinement", 100 * rb_shift, "%", ".2f")
print(f"Well: {well:.0f} nm wide, barrier {barrier:.1f} eV")
show("Second subband above first, parabolic", split, "eV", ".3f")
show("Second subband share, parabolic", 100 * second_share, "%", ".2f")
show("Nonlinearity, bias split evenly", 100 * nonlinear, "%", ".3f")
show("Coherent correction scale, 1 um, mixed modes", 100 / (modes_um * t_two), "%", ".1f")
print("PASS")
```

Running it gives:

```
Walk, one segment T: 0.4995
Walk, two halves T: 0.3334
Walk, crossed junction once: 0.2504
Walk, crossed junction 3 times: 0.0622
Series, 1 term(s): 0.25000
Series, 2 term(s): 0.31250
Series, 3 term(s): 0.32812
Series, 4 term(s): 0.33203
Formula, two halves: 0.3333
2 halves: network 0.3333, product 0.25000
3 halves: network 0.2500, product 0.12500
5 halves: network 0.1667, product 0.03125
10 halves: network 0.0909, product 0.00098
0.8 and 0.5: formula: 0.4444
0.8 and 0.5: walk: 0.4453
0.8 and 0.5: product: 0.4000
0.8 and 0.5: reservoir formula: 0.3077
0.8 and 0.5: reservoir walk: 0.3079
Coherent pair, lowest T: 0.1111
Coherent pair, highest T: 1.0000
Coherent pair, arithmetic mean: 0.3333
Coherent pair, geometric mean: 0.2500
Coherent three, arithmetic mean: 0.2236
Mass: 0.043 m0
Sheet density: 1.0e+12 cm^-2
Temperature: 300 K
Mean free path: 100 nm
Segment length: 100 nm
Bias: 5.0 mV
Fermi level above subband: 0.0525 eV
Modes per width: 71.2 per um
Ballistic resistance Rb: 181.4 ohm um
Long-channel mobility: 3441 cm2/Vs
One segment: resistance: 362.7 ohm um
Two segments: resistance: 544.1 ohm um
Two segments: product rule: 725.5 ohm um
Current per width: 9.19 uA/um
Thermal length: 17.3 nm
Coherent pair at 300 K, T range: 0.3333 to 0.3333
Coherent pair at 4 K, T range: 0.113 to 0.894
Two halves with angle memory: 0.3375
Two halves, mfp ~ sqrt(energy): 0.3366
Nonparabolicity used: 1.2 1/eV
Its change of Rb, no confinement: 2.50 %
Well: 10 nm wide, barrier 0.5 eV
Second subband above first, parabolic: 0.156 eV
Second subband share, parabolic: 0.83 %
Nonlinearity, bias split evenly: -0.006 %
Coherent correction scale, 1 um, mixed modes: 4.2 %
PASS
```
